Dear colleague,

How does the conductance of your NF₃ capillary leak respond when we start at the Knudsen minimum and change one condition?

Take steady, isothermal, laminar flow of an ideal gas of molecular mass m = 71 amu at T = 300 K through a channel of radius a = 2 µm and length L = 10 mm. The pressure difference is small against the mean pressure p, and the conductance C is throughput divided by that difference. For this model gas I assume a pressure-independent viscosity η = 1.8 × 10⁻⁵ Pa s, varying as T^ω with an assumed ω = 0.75.

With Boltzmann's constant k and mean speed v = √(8kT/(πm)), define the mean free path λ = πηv/(4p) and x = a/λ. A long tube with diffusely reflecting walls has the free-molecular conductance C_mol = 2πa³v/(3L). I adopt Knudsen's interpolation,

C/C_mol = f(x) = Ax + (1 + Bx)/(1 + Dx),

with assumed coefficients B = 2.507 and D = 3.095. Equating AxC_mol to Poiseuille's conductance πa⁴p/(8ηL) fixes A = 3π/64 = 0.1473.

The slope f′ = A − (D − B)/(1 + Dx)² passes from negative to positive if D − B > A, as here. The minimum lies at

x₀ = [√((D − B)/A) − 1]/D = 0.323,

where f₀ = f(x₀) = 0.953. Our model baseline is therefore p₀ = 682 Pa and C₀ = 4.77 × 10⁻¹³ m³/s.

Substituting D − B = A(1 + Dx₀)² gives f − f₀ = AD(x − x₀)²/(1 + Dx). If a change multiplies C_mol by g and x by r, then

C/C₀ = g[1 + K(r − 1)²/(1 + Dx₀r)], with K = ADx₀²/f₀.

Since K = 0.0498 and Dx₀ = 0.998, we can estimate

C/C₀ ≈ g[1 + (r − 1)²/(20(1 + r))].

Reason first, using C_mol ∝ a³√(T/m)/L and x ∝ ap√(m/T)/η.

Pressure leaves g = 1, so either direction raises C: halving adds about 1/120, doubling about 1/60. Going to 50 kPa, still below atmospheric pressure, multiplies C between four and five times.

Doubling the radius gives g = 8 and r = 2, hence slightly more than eightfold. Doubling the length leaves x unchanged and halves C.

Heating to T₂ = 400 K gives g = √(T₂/T) and r = (T/T₂)^(ω + 1/2). Replacing NF₃ by N₂ (m₂ = 28 amu, assumed equal viscosity) gives g = 1/r = √(m/m₂). Both changes raise C essentially by g, the bracket adding less than one percent.

Now calculate C = C_mol f(x) afresh for each case:

Change | r | Estimated C/C₀ | Calculated C/C₀
p halved | 1/2 | 1.008 | 1.008
p doubled | 2 | 1.017 | 1.017
p = 50 kPa | 73.3 | 4.519 | 4.509
a doubled | 2 | 8.133 | 8.133
L doubled | 1 | 1/2 | 0.500
T = 400 K | 0.698 | 1.158 | 1.158
N₂ | 0.628 | 1.599 | 1.599

The response to heating reverses at 50 kPa. There the Poiseuille term supplies 81 percent of C and falls as T^(−ω), while the remainder rises nearly as √T. Weighting the two predicts that the same heating multiplies C by 0.872; the full formula gives 0.872. Heating thus raises the model's conductance by 16 percent at the minimum and lowers it by 13 percent at the higher pressure.

Best regards